# End-site and bulk densities of states of a semi-infinite chain

## Definitions and conventions

One orbital sits on each site $n=1,2,3,\dots$ of a chain. The orbitals are orthonormal, all have energy $e_0$, and nearest neighbours are coupled by the matrix element $-t$ with $t>0$. Site 0 is absent. "Uniform" includes the end: the first level and the first bond are the same as all others. Electrons are independent.

Energy is measured from the site level, $w=E-e_0$. The density of states on site $n$ counts the eigenstates $j$, each weighted by its probability on that site:

$$\rho_n(w)=\sum_j |c_n^{(j)}|^2\,\delta(w-w_j).$$

It is taken per spin, and its integral over energy is one. The claim to be derived is that, for $|w|<2t$,

$$\rho_1=\frac{\sqrt{4t^2-w^2}}{2\pi t^2},\qquad \rho_b=\frac{1}{\pi\sqrt{4t^2-w^2}},$$

where $\rho_b$ belongs to a site of the infinite chain.

## Simple case: a finite chain

For $N$ sites the amplitudes obey

$$-t(c_{n-1}+c_{n+1})=w\,c_n,\qquad c_0=c_{N+1}=0.$$

The two conditions express the missing neighbours. Try $c_n=A\sin nk$, which vanishes at $n=0$. Since $\sin(n+1)k+\sin(n-1)k=2\cos k\sin nk$, the equation holds with

$$w=-2t\cos k .$$

The condition at $N+1$ requires $k_j=\pi j/(N+1)$, $j=1,\dots,N$. These are $N$ different energies, hence all the eigenstates.

For the normalization, write $\sin^2 nk_j=\tfrac12(1-\cos 2nk_j)$. The sum of $\cos(2\pi jn/(N+1))$ over $n=0,\dots,N$ is zero, being the real part of a sum over equally spaced points on the unit circle. Without the term $n=0$ it is $-1$. Therefore $\sum_{n=1}^N\sin^2nk_j=(N+1)/2$, and

$$|c_n^{(j)}|^2=\frac{2}{N+1}\sin^2 nk_j .$$

Test on $N=2$: $k=\pi/3$ and $2\pi/3$ give $w=\mp t$, and each state has weight $\tfrac23\cdot\tfrac34=\tfrac12$ on either site, as a symmetric pair must.

## Letting the chain grow

Hold $n$ fixed and let $N\to\infty$. The spacing of $k$ is $\pi/(N+1)$, so the sum over states becomes $(2/\pi)\int_0^\pi dk\,\sin^2nk$. Changing variable with $dw=2t\sin k\,dk$ gives

$$\rho_n(w)=\frac{\sin^2 nk}{\pi t\sin k}.$$

For $n=1$ one factor of $\sin k$ cancels. Because $2t\sin k=\sqrt{4t^2-w^2}$,

$$\rho_1=\frac{\sin k}{\pi t}=\frac{\sqrt{4t^2-w^2}}{2\pi t^2}.$$

This is a semi-ellipse with half-width $2t$ and height $1/(\pi t)$. Its area is $\tfrac{\pi}{2}(2t)/(\pi t)=1$, as required.

For a bulk site, close $N$ sites into a ring. The states are plane waves with weight $1/N$ on every site, and $k$ runs from $-\pi$ to $\pi$ with spacing $2\pi/N$. Two values, $\pm k$, share each energy, so

$$\rho_b=2\cdot\frac{1}{2\pi}\cdot\frac{1}{2t\sin k}=\frac{1}{\pi\sqrt{4t^2-w^2}} .$$

The ratio $\rho_1/\rho_b=2\sin^2k$ shows the cause of the difference. Levels crowd together at the band edges, which supplies $1/\sin k$ in both cases. The standing wave has a node at the absent site 0, and a long wave has hardly risen from that node at site 1. Its probability there falls as $\sin^2k$, which outweighs the crowding. At the band centre the end density is instead twice the bulk one.

**Limit at an edge.** Let $\delta=w+2t$ be small. Then $\delta=2t(1-\cos k)\approx tk^2$, and

$$\rho_1\approx\frac{1}{\pi t}\sqrt{\frac{\delta}{t}},\qquad \rho_b\approx\frac{1}{2\pi t}\sqrt{\frac{t}{\delta}} .$$

The upper edge behaves alike, because $k\to\pi-k$ reverses $w$ and leaves both densities unchanged.

**Test on the second moment.** From the matrix, $(H-e_0)^2$ has diagonal element $t^2$ times the number of neighbours. From the densities,

$$\int w^2\rho_1\,dw=\frac{8t^2}{\pi}\int_0^\pi\sin^2k\cos^2k\,dk=t^2,$$
$$\int w^2\rho_b\,dw=\frac{4t^2}{\pi}\int_0^\pi\cos^2k\,dk=2t^2 .$$

One neighbour at the end and two in the bulk are recovered.

## Going deeper

One might expect $\rho_n$ to approach $\rho_b$ at each energy as $n$ grows. It does not. For $nk\ll1$,

$$\rho_n\approx\frac{n^2}{\pi t}\sqrt{\frac{\delta}{t}},\qquad n\sqrt{\delta/t}\ll1,$$

so every site at finite depth has a density that vanishes at the edges. At the centre, $k=\pi/2$, the density alternates between $1/(\pi t)$ on odd sites and zero on even sites.

The bulk result returns after averaging. For a smooth function $f(w)$,

$$\int f\rho_n\,dw=\frac1\pi\int_0^\pi f\,(1-\cos2nk)\,dk .$$

The first term is the bulk average. Integrating the second by parts gives $\frac{1}{2\pi n}\int_0^\pi(df/dk)\sin2nk\,dk$, which decreases at least as $1/n$; the boundary terms vanish because $\sin 2nk=0$ at both ends. Averaging $\rho_n$ over many neighbouring sites at fixed $k$ inside the band also removes the cosine.

## Adding a level width

Replace $w$ by $z=w+i\Gamma$, $\Gamma>0$, in the Green function $G=(z+e_0-H)^{-1}$. Then $-\operatorname{Im}G_{nn}/\pi$ is the density with each level broadened into a Lorentzian of half-width $\Gamma$.

In the infinite chain, with the source on site 0,

$$zG_n+t(G_{n+1}+G_{n-1})=\delta_{n0}.$$

Define $\lambda$ by $z=t(\lambda+1/\lambda)$ and $|\lambda|<1$. Away from the source, $(-\lambda)^{|n|}$ solves the equation and decays. At the source, $G_b(z-2t\lambda)=1$, hence

$$G_b=\frac{1}{t(1/\lambda-\lambda)} .$$

For the semi-infinite chain, subtract the wave of an image source at $-n$, so that the amplitude at site 0 vanishes:

$$G_{nn}=G_b\,(1-\lambda^{2n}).$$

The second term is the wave reflected from the end. For $n=1$, the bracket cancels the denominator and $g\equiv G_{11}=\lambda/t$.

**Limit $\Gamma\to0$.** With $\lambda=re^{i\varphi}$ and $r<1$, $\operatorname{Im}z=t(r-1/r)\sin\varphi>0$ forces $\sin\varphi<0$. Inside the band this selects $\lambda=-e^{ik}$, so $-\operatorname{Im}g/\pi=\sin k/(\pi t)$, the semi-ellipse again. Also $G_b=1/(2it\sin k)$, which returns $\rho_b$.

**Limit of great depth.** At the centre, $z=i\Gamma$ gives $|\lambda|=\sqrt{1+(\Gamma/2t)^2}-\Gamma/2t\approx1-\Gamma/2t$ for $\Gamma\ll t$. Then $|\lambda|^{2n}\approx e^{-n\Gamma/t}$: the reflected term falls by a factor $e$ over about $t/\Gamma$ sites, and at a depth of several times this length the broadened density is close to the bulk one.

At the lower edge, $z^2-4t^2\approx-4it\Gamma$. Its square root has magnitude $2\sqrt{t\Gamma}$ and equal real and imaginary parts in magnitude, $\sqrt{2t\Gamma}$. Since $\lambda=(z-\sqrt{z^2-4t^2})/2t$, the end density relative to its unbroadened centre height is

$$\pi t\rho_1\approx\sqrt{\frac{\Gamma}{2t}}-\frac{\Gamma}{2t}.$$

A level width thus fills in the zero and makes the bulk divergence finite.

## Changing the end level

Let the first level be $e_0+U$. Moving $U$ to the right-hand side of the equation for the first column of $G$ adds a source $UG_{11}$ on site 1. Hence $G_{11}=g(1+UG_{11})$, or

$$G_{11}=\frac{g}{1-Ug}.$$

Inside the band $\operatorname{Re}g=-\cos k/t=w/2t^2$ and $|g|^2=1/t^2$. The imaginary part of $g(1-Ug^*)$ is $\operatorname{Im}g$, so

$$\rho_U=\frac{\rho_1}{|1-Ug|^2}=\frac{\rho_1}{1-Uw/t^2+U^2/t^2}.$$

For $U=0$ the semi-ellipse returns. For $U=t$ the denominator is $(2t-w)/t$ and

$$\rho_U=\frac{1}{2\pi t}\sqrt{\frac{2t+w}{2t-w}},$$

which diverges at the upper edge. The end density therefore vanishes at both edges only if $|U|\neq t$.

Outside the band $\lambda$ is real, and a pole requires $Ug=1$, or $\lambda=t/U$. As $|\lambda|<1$, a bound end state exists for $|U|>t$, at $w=U+t^2/U$. Its weight on site 1 is the residue of $1/(1/g-U)$. With $1/g=t/\lambda$,

$$\frac{d(1/g)}{dz}=\frac{-t/\lambda^2}{t(1-1/\lambda^2)}=\frac1{1-\lambda^2},$$

so the weight is $1-t^2/U^2$. It goes to zero at the threshold and to one for a well-separated end level.

## From a chain to a layered crystal

In a stack of identical layers, each in-plane momentum has its own chain. If the in-plane mass $m$ is the same everywhere, the in-plane energy simply adds to $w$. A two-dimensional band has the constant density $D=m/\pi\hbar^2$ per area, both spins included. Summing over in-plane motion gives $D\,F(w)$, where $F$ is the share of chain states below $w$:

$$F_1=\frac{2}{\pi}\int_0^k\sin^2k'\,dk'=\frac{k-\sin k\cos k}{\pi},\qquad F_b=\frac{k}{\pi}.$$

Near the lower edge $F_1\approx(2/3\pi)(\delta/t)^{3/2}$ and $F_b\approx(1/\pi)(\delta/t)^{1/2}$. The end layer still starts more slowly, but the bulk divergence is gone. It is a property of the density at fixed in-plane momentum.

## A superlattice as the chain

Take an epitaxial GaAs/AlGaAs superlattice ending in a thick AlGaAs barrier. Each GaAs well is a site. The parameters are rough typical ones: wells of 6 nm, barriers of 2 nm, a conduction-band step of 0.25 eV, and masses 0.067 and 0.092 of the free-electron mass.

The effective-mass equation for 17 wells was solved by finite differences on a 0.05 nm grid. Diagonalizing the position operator within the lowest 17 states gives one localized function per well. The Hamiltonian between the central functions gives $e_0=61.2$ meV above the GaAs band edge and $t=9.19$ meV, so $4t=36.8$ meV. Solving a single period, with $\psi$ and $\psi'/m$ continuous and $\psi$ repeating with factor $\pm1$, puts the band edges at 44.5 and 82.0 meV, a width of 37.5 meV. The nearest-neighbour chain is 2% narrower.

At the centre, per spin,

$$\rho_1=\frac{1}{\pi(0.00919\ \mathrm{eV})}=34.6\ \mathrm{eV^{-1}},\qquad \rho_b=17.3\ \mathrm{eV^{-1}} .$$

The lowest tenth of the chain band ends at $w=-1.6t$, where $\cos k=0.8$, $\sin k=0.6$ and $k=0.6435$. Thus $F_1=(0.6435-0.48)/\pi=0.052$ and $F_b=0.205$: in this chain the end site holds about a quarter of the bulk share. With the GaAs mass in the plane, $D=2.80\times10^{13}\ \mathrm{eV^{-1}cm^{-2}}$, and the summed densities there are $1.46\times10^{12}$ and $5.73\times10^{12}\ \mathrm{eV^{-1}cm^{-2}}$. These are values of the nearest-neighbour chain. In the lowest tenth of the actual miniband both shares are larger, the end share by the greater factor, because coupling between second neighbours flattens the lower edge.

The node is visible in the miniband states computed on the grid. Assign to a cell its well and half of each adjoining barrier, with all of the outer barrier given to the end cell. The lowest state has probability 0.0030 in the end cell and 0.112 in the middle one. The finite-chain formula gives $\tfrac19\sin^2(\pi/18)=0.0034$ and $\tfrac19=0.111$. In the ninth state, at mid-band, both cells hold 0.107, against 0.111 from the chain.

For an assumed half-width $\Gamma=1$ meV, the end density at the lower edge is 0.18 of the unbroadened centre height, and the bulk density there is a finite 37.6 eV$^{-1}$. At mid-band the reflected term falls by a factor $e$ in 9.2 periods, or about 74 nm.

## What a real sample changes

To size the departures, the end Green function was computed from the linear equations of a 400-site chain with $\Gamma=1$ meV throughout. Each number below is the largest change of the end density within the original band, relative to $1/(\pi t)$.

- **Missing neighbour well.** It shifts the end level by $-0.06$ meV and weakens the end bond by 0.3%. The change is 0.01, so the end level and end bond may be taken equal to the inner ones for this termination. The semi-ellipse is still only approximate. In the effective-mass solution the end-cell density departs from it by about 0.15, close to the second-neighbour effect below. The ratio of end-cell to bulk density is about 11% below $2\sin^2k$ at $k=0.2$ and 40% above it at $k=2.9$.
- **Second neighbours.** Their element is $+0.98$ meV, and the change is 0.17. This element adds $2(0.98)\cos2k$ meV to the energy and so raises both edges by about 2 meV.
- **End well thinner by 0.3 nm**, about one monolayer. The end level rises by $0.41t$. This shift alone gives a change of 0.47; with the accompanying changes of the nearby levels and bonds the change is 0.57. The shift is well below the threshold $|U|=t$, which was derived for an unchanged end bond. In the effective-mass equation a bound end state appears above the band only for a thinning beyond about 0.67 nm. The curve nevertheless leans strongly towards the upper edge.
- **Surface depletion field.** The change is 2.1, larger than the semi-ellipse itself.

The last item needs its origin. For uniform doping $N_d$, depletion width $W$ and permittivity $\epsilon$, the surface field is $F_s=eN_dW/\epsilon$ and the potential drop is $\phi=eN_dW^2/2\epsilon$. Eliminating $W$ gives $F_s=\sqrt{2eN_d\phi/\epsilon}$. A light doping of $10^{14}\ \mathrm{cm^{-3}}$, $\phi=0.7$ V and relative permittivity 12.9 give 0.0044 MV/cm, or 3.5 meV per 8 nm period. The field was taken as uniform, with the end well highest. At a given energy the local band then extends over about $36.8/3.5\approx10$ periods. Electrons are confined to that region, so the continuous spectrum becomes a set of discrete levels, and a smooth semi-ellipse is no longer a fair description. Heavier doping raises the field as $\sqrt{N_d}$.

The derived curve therefore presupposes nearly flat bands. Near an edge, a state of length $\ell$ periods has kinetic energy of order $t/\ell^2$ and tilt energy $s\ell$, where $s$ is the drop per period. Equating them gives a level scale $(ts^2)^{1/3}$. It stays below $\Gamma$ if $s<\Gamma\sqrt{\Gamma/t}\approx0.33$ meV, which is a field of about 0.0004 MV/cm. This is an order-of-magnitude condition for the chosen $\Gamma$.

Other corrections change both $e_0$ and $t$. At fixed in-plane momentum, a shift of $e_0$ common to all wells only moves the curve in energy, while $t$ sets its width and height. Let the masses vary with energy as $m[1+(E-E_c)/E_g]$, where $E_c$ is the local band edge and the gaps $E_g$ are roughly 1.5 and 1.9 eV. With the masses fixed at their values for $E=e_0$, $t$ becomes 9.65 meV, 5% higher. This overstates the rise: across the band the masses grow with energy, which narrows the band again. The unequal masses also tie $t$ to the in-plane motion: at an in-plane energy in the well of 26 meV, which is $k_BT$ at 300 K, the barrier is effectively 7 meV lower and $t$ is 9.35 meV, 2% higher. The centre density scales as $1/t$.

Temperature fills the band without altering the density in this model, but $k_BT$ is 6.6 meV at 77 K and 26 meV at 300 K, so a measurement that averages over the thermal occupation blurs edge features on that scale. In optical absorption the electron–hole attraction matters too. Its hydrogen-like scale, in the limit of a hole much heavier than the electron, $13.6\ \mathrm{eV}\times0.067/12.9^2=5.5$ meV, is more than half of $t$. A finite hole mass between 0.11 and 0.45 lowers it to between 3.4 and 4.8 meV, still a third to a half of $t$, so an absorption spectrum cannot be read directly as either density.
